# When ring-polymer rates fall below or exceed the instanton rate

**Result.** Units are Hartree atomic units, \(\hbar=1\). A barrier of frequency \(\omega_b\) has crossover \(\beta_c=2\pi/\omega_b\); set \(r=\beta/\beta_c>1\) and \(\omega=2\pi/\beta\). The Richardson–Althorpe relation is
\[ k_{\rm inst}=\alpha\,k_{\rm h},\qquad \alpha=\frac{\omega}{\eta_0}, \]
where \(k_{\rm h}\) is harmonic ring-polymer transition-state theory (RPTST) on the surface normal to the unstable mode and \(-m\eta_0^2\) is the negative Hessian eigenvalue at the instanton. The instanton is assumed to be a first-order saddle (one negative eigenvalue, index one). If the barrier is symmetric under a reflection that exchanges reactants and products, and this reflection maps the instanton onto itself, \(\alpha\ge1\) in any dimension, strictly so in one dimension, and \(k_{\rm h}\) is low. Asymmetry does not by itself reverse this. In one dimension, with \(c_n=V^{(n)}/m\) at the top and \(3c_4\omega_b^2+5c_3^2>0\), \(\alpha\) just below crossover is less than 1 if \(11c_3^2>3c_4\omega_b^2\) and greater than 1 if \(11c_3^2<3c_4\omega_b^2\), while at equality higher derivatives decide; at low temperature \(\alpha\to0\) when products lie below reactants. These statements compare \(k_{\rm h}\) with \(k_{\rm inst}\). They carry over to ring-polymer molecular dynamics (RPMD) against the exact rate when the anharmonic, recrossing and semiclassical corrections to the logarithm of the rate ratio are together smaller than \(|\ln\alpha|\).

### Origin of the factor

With \(\beta_N=\beta/N\) and \(U_N=\sum_i[m(x_i-x_{i+1})^2/2\beta_N^2+V(x_i)]\), RPMD is classical dynamics on \(U_N\) at inverse temperature \(\beta_N\). Its rate is the plateau of \(\langle\delta(s)\dot s\,h(s_t)\rangle\), which is independent of the dividing surface \(s=0\). Since \(0\le h\le1\), \(\dot s\,h(s_t)\le\dot s\,h(\dot s)\), so \(k_{\rm RPMD}\le k_{\rm RPTST}\) on any surface.

Take \(s\) invariant under cyclic bead permutation, with unit gradient along the unstable mode. The momentum integrals give \((m/2\pi\beta_N)^{N/2}\) times the mean forward speed \((2\pi m\beta_N)^{-1/2}\). Each of the \(N-2\) stable modes gives \((2\pi/\beta_Nm\eta_k^2)^{1/2}\). The zero mode gives the length \(N\sqrt{B_N}\), \(B_N=\sum_i(x_{i+1}-x_i)^2\), because each of \(N\) one-bead shifts moves the ring a distance \(\sqrt{B_N}\). As \((m/2\pi\beta_N)^{N/2}(2\pi/\beta_Nm)^{(N-2)/2}=(m/2\pi\beta_N)\beta_N^{-(N-2)}\),
\[ k_{\rm h}Q_r=(2\pi m\beta_N)^{-1/2}Z,\qquad Z=\frac{m}{2\pi\beta_N}N\sqrt{B_N}\prod_{k\ge2}\frac{1}{\beta_N\eta_k}\,e^{-\beta_NU_N}. \]
The Im \(F\) instanton prescription is \(kQ_r=(2/\beta)\,{\rm Im}\,Q\). The unstable coordinate is rotated onto the imaginary axis from the saddle and contributes half a Gaussian, so \({\rm Im}\,Q=\tfrac12(2\pi/\beta_Nm\eta_0^2)^{1/2}Z\). In the ratio \(Z\) cancels:
\[ \alpha=\frac{1}{\beta\eta_0}\sqrt{\frac{2\pi}{\beta_Nm}}\sqrt{2\pi m\beta_N}=\frac{2\pi}{\beta\eta_0}. \]
An independent route starts from \(kQ_r=(2\pi)^{-1}\int e^{-S(E)-\beta E}dE\), \(S=\oint|p|\,dx\). The exponent is stationary where the period \(T(E)=-S'\) equals \(\beta\), and the Gaussian integral gives \(k_{\rm inst}Q_r=(2\pi)^{-1}\sqrt{2\pi/S''}\,e^{-\beta E-S}\).

A surface with another unit normal \(n\), orthogonal to the zero mode, changes the determinant. Let \(L\) be the mass-weighted Hessian, \(L^+\) its pseudo-inverse and \(n_k\) the components of \(n\) on its eigenvectors. By the cofactor rule the determinant restricted to the plane is \((-\eta_0^2\prod_{k\ge2}\eta_k^2)\,n\!\cdot\!L^+n\). The rate is multiplied by \(f_n=(n_0^2-\eta_0^2\sum_{k\ge2}n_k^2/\eta_k^2)^{-1/2}\ge1\), provided the bracket is positive.

### A bound that settles the symmetric case

For \(N\to\infty\) the spring term becomes a second derivative, \(L=-\partial_\tau^2+W(\tau)\) with \(W=V''(x(\tau))/m\) and period \(\beta\). Differentiating \(m\ddot x=V'\) gives \(L\dot x=0\), so at index one \(\eta_0^2\) is the gap between the two lowest levels. Constant \(W\) has gap \(\omega^2\), hence \(\alpha\to1\) at crossover when the instanton shrinks onto the barrier top as \(r\to1^+\). If it keeps a finite amplitude this fails: for \(V'/m=-x-x^3+\tfrac12x^5\) the index-one orbit just below crossover has \(\alpha=2.33\).

Let \(\psi_0\) be the real normalised unstable mode and \(\chi=\psi_0e^{i\omega\tau}\). Reality gives \(|\dot\chi|^2=|\dot\psi_0|^2+\omega^2|\psi_0|^2\), so \(\langle\chi|L|\chi\rangle=\omega^2-\eta_0^2\). Expanded in eigenfunctions, \(\chi\) has overlap \(c_1=\int|\psi_0|^2e^{i\omega\tau}d\tau\) with \(\psi_0\), and all other eigenvalues are non-negative, so \(\omega^2-\eta_0^2\ge-|c_1|^2\eta_0^2\):
\[ \alpha^2\ge1-|c_1|^2 . \]
Suppose \(V(Rx)=V(x)\) and \(x(\tau+\beta/2)=Rx(\tau)\) for a reflection \(R\). The map \(\psi(\tau)\to R\psi(\tau+\beta/2)\) commutes with \(L\) and takes the non-degenerate \(\psi_0\) to \(\pm\psi_0\). Then \(|\psi_0|^2\) has period \(\beta/2\), \(c_1=-c_1=0\), and \(\alpha\ge1\). Equality needs \(L\chi=e^{i\omega\tau}[(\omega^2-\eta_0^2)\psi_0-2i\omega\dot\psi_0]=0\), so \(\dot\psi_0=0\). In one dimension that makes \(W\) constant, a parabola of period \(\beta_c\), which \(r>1\) excludes. Conversely, \(\alpha<1\) requires \(|c_1|\ge\sqrt{1-\alpha^2}\), so the unstable mode must be spread unevenly around the ring, and the more so the smaller \(\alpha\) is.

### Just below crossover

Take \(V/m=-\tfrac12\omega_b^2x^2+\tfrac16c_3x^3+\tfrac1{24}c_4x^4\) and \(x=\mathcal A\cos\theta+\mathcal A^2(a_0+a_2\cos2\theta)\), \(\theta=\omega\tau\), in \(\ddot x=V'/m\). At order \(\mathcal A^2\), with \(\cos^2\theta=\tfrac12(1+\cos2\theta)\), the equations \(0=-\omega_b^2a_0+c_3/4\) and \(-4\omega_b^2a_2=-\omega_b^2a_2+c_3/4\) give \(a_0=c_3/4\omega_b^2\), \(a_2=-c_3/12\omega_b^2\). At order \(\mathcal A^3\) the \(\cos\theta\) parts are \(c_3(a_0+a_2/2)=5c_3^2/24\omega_b^2\) and \(\tfrac16c_4\cdot\tfrac34\), so
\[ \omega^2=\omega_b^2-\mathcal A^2\Big[\frac{c_4}{8}+\frac{5c_3^2}{24\omega_b^2}\Big]. \]
The bracket must be positive for this orbit to lie at \(r>1\). In \(W=-\omega_b^2+c_3x+\tfrac12c_4x^2\) the mean is \(-\omega_b^2+\mathcal A^2(c_3a_0+c_4/4)\). The term \(c_3\mathcal A\cos\theta\) couples the constant mode to the normalised cosine with matrix element \(c_3\mathcal A/\sqrt2\) across a gap \(\omega_b^2\), lowering the level by \(c_3^2\mathcal A^2/2\omega_b^2\). Hence
\[ \eta_0^2=\omega_b^2-\mathcal A^2\Big[\frac{c_4}{4}+\frac{c_3^2}{4\omega_b^2}-\frac{c_3^2}{2\omega_b^2}\Big],\qquad \omega^2-\eta_0^2=\mathcal A^2\Big[\frac{c_4}8-\frac{11c_3^2}{24\omega_b^2}\Big]. \]
With \(\alpha-1\simeq(\omega^2-\eta_0^2)/2\omega_b^2\) and \(\omega_b^2-\omega^2\simeq2\omega_b^2(r-1)\),
\[ \frac{d\alpha}{dr}\Big|_{1}=\frac{3c_4\omega_b^2-11c_3^2}{3c_4\omega_b^2+5c_3^2}, \]
which is \(+1\) for \(c_3=0\) and \(-11/5\) for \(c_4=0\). For \(c_3=0\) the zero mode \(\sin\theta\) samples \(\tfrac12c_4x^2\) as \(c_4\mathcal A^2/8\) and the uniform \(\psi_0\) as \(c_4\mathcal A^2/4\), which narrows the gap by \(c_4\mathcal A^2/8\). The cubic term widens it. Measured from the mean of \(W\), drawing \(\psi_0\) to the turning point where \(W\) is lower adds \(c_3^2\mathcal A^2/2\omega_b^2\) to the gap, and the zero mode takes back \(c_3^2\mathcal A^2/24\omega_b^2\), which leaves \(11c_3^2\mathcal A^2/24\omega_b^2\). The index condition is needed: for \(c_3=0\) the cosine mode has eigenvalue \(\omega^2-\omega_b^2+3c_4\mathcal A^2/8=c_4\mathcal A^2/4\), so \(c_4<0\) gives index two, an orbit at \(r<1\), and \(\alpha<1\). The same happens at \(r>1\): for the symmetric \(V'/m=-x+x^3-\tfrac12x^5\) the orbit with turning points \(\pm1.3\) has \(r=1.27\), index two, \(c_1=0\) and \(\alpha=0.67\).

For the Eckart barrier \(V=\tfrac12A(1+t)+B(1-t^2)=V^\ddagger-B(t-t_*)^2\), \(t=\tanh(x/a)\), \(t_*=A/4B\), \(V^\ddagger=(A+4B)^2/16B\), \(-4B<A\le0\). With \(y\) the displacement from the top in units of \(a\) and \(g=1-t_*^2\), Taylor expansion gives \(t-t_*=g[y-t_*y^2+(t_*^2-\tfrac13)y^3]\), whose square is \(g^2[y^2-2t_*y^3+(3t_*^2-\tfrac23)y^4]\). Thus \(\omega_b^2=2Bg^2/ma^2\), \(c_3=6t_*\omega_b^2/a\), \(c_4=(8-36t_*^2)\omega_b^2/a^2\), and the slope is
\[ \frac{24-108t_*^2-396t_*^2}{24-108t_*^2+180t_*^2}=\frac{1-21t_*^2}{1+3t_*^2}, \]
which changes sign at \(|A|/B=4/\sqrt{21}=0.873\). For the period, write \(V-E=B(t_+-t)(t-t_-)\), \(dx=\tfrac a2[(1-t)^{-1}+(1+t)^{-1}]dt\), and substitute \(t=\tfrac12(t_++t_-)+\tfrac12(t_+-t_-)\cos\phi\). The integral \(\int_0^\pi d\phi/(u-v\cos\phi)=\pi/\sqrt{u^2-v^2}\), with \(B(1-t_+)(1-t_-)=E-A\) and \(B(1+t_+)(1+t_-)=E\), gives \(T=\pi am(1/k_1+1/k_2)\), \(k_1=\sqrt{2mE}\), \(k_2=\sqrt{2m(E-A)}\). Integrating \(S'=-T\) from \(S(V^\ddagger)=0\), where \(k_1+k_2=2\sqrt{2mB}\), gives \(S=\pi a(2\sqrt{2mB}-k_1-k_2)\) and \(S''=\pi am^2(k_1^{-3}+k_2^{-3})\).

### Low temperature

If products lie below reactants, the orbit tends to a bounce that dwells on the reactant side and turns once on the product side. Its \(\dot x\) has one node, so Sturm's oscillation theorem places a level \(-\eta_\infty^2<0\) below it. That localised state, truncated to the ring, is a trial function, so \(\eta_0\) stays at least near \(\eta_\infty\) and \(\alpha\lesssim\omega_b/(\eta_\infty r)\to0\). For the cubic with \(\omega_b=c_3=1\), the bounce is \(x=2-3\,{\rm sech}^2u\), \(u=\tau/2\), so \(W=1-3\,{\rm sech}^2u\). Since \(\partial_u^2{\rm sech}^3u=9\,{\rm sech}^3u-12\,{\rm sech}^5u\), the eigenvalue is \(1-\tfrac94\) and \(\eta_\infty^2=\tfrac54\).

For the symmetric Eckart barrier, \(u=\sinh(x/a)\) obeys \(\dot u^2=(2E/ma^2)(B/E-1-u^2)\), so \(u=\cos\theta/\delta\), \(r^2=B/E\), \(\delta^{-2}=r^2-1\), and \(\dot x\propto\varphi=\sin\theta/\sqrt{\cos^2\theta+\delta^2}\). With primes for \(\theta\) and \(\kappa=1/\alpha\), \((\psi_0'\varphi-\psi_0\varphi')'=\kappa^2\psi_0\varphi\). Both functions are even about the crossing \(\theta=\pi/2\), and \(\varphi(0)=\psi_0'(0)=0\), so \(\kappa^2\int_0^{\pi/2}\psi_0\varphi\,d\theta=\psi_0(0)\varphi'(0)\). For small \(\delta\) and \(\kappa\), \(W/\omega^2\to2/\cos^2\theta\) away from the crossing, with even solution \(1+\theta\tan\theta\). Near the crossing \(\psi_0\simeq\varphi\simeq(\sigma^2+\delta^2)^{-1/2}\), \(\sigma=\pi/2-\theta\), and matching \(1/\sigma\) fixes \(\psi_0(0)=2/\pi\). The integral is \(\pi/2\delta\) and \(\varphi'(0)\to1\), so \(\kappa^2=4\delta/\pi^2\) and \(\alpha\to(\pi/2)\sqrt r\) at leading order: 15.71 against a computed 15.65 at \(r=100\). The two modes are the even and odd combinations of two equivalent crossings, and \(\eta_0^2\) is their splitting. The \(\sqrt r\) law is derived for the Eckart barrier only, and the symmetry argument gives only \(\alpha>1\). How fast \(\alpha\) grows depends on the barrier: a quartic double well reaches \(\alpha=15.2\) at \(r=2.70\), while the long-tailed \(V/m=(1+x^2)^{-1/2}\) gives only 2.0 at \(r=4.3\) and 2.7 at \(r=117\).

### Size

Take the proton mass, \(1836.15\,m_e\), model Eckart barriers and \(r=2\), with \(\Gamma=2\pi\beta e^{\beta V^\ddagger}kQ_r\). Exact rates use the closed Eckart transmission probability, checked against the Schrödinger equation at two energies.

Symmetric, \(B=0.01\,E_h\), \(a=0.6\) bohr, \(T=138.2\) K: \(\beta E+S=2284.55\times0.0025+11.423=17.134\), so \(k_{\rm inst}Q_r=(2\pi)^{-1}(2\pi/4.569\times10^5)^{1/2}e^{-17.134}=2.14\times10^{-11}\). Here \(\alpha=0.002750/0.001527=1.80\), and \(\Gamma\) is 1422 (harmonic), 2561 (instanton), 3168 (exact), so \(k_{\rm h}/k_{\rm exact}=0.808/1.80=0.449\). The centroid surface has \(f_n=1.073\), a harmonic \(\Gamma=1526\), and a fully anharmonic \(\Gamma=1796\), extrapolated from 64 and 128 beads. Because this bounds RPMD, \(k_{\rm RPMD}/k_{\rm exact}\le1796/3168=0.57\) for this model without the harmonic assumption.

Strongly asymmetric, \(A=-0.05\), \(B=0.03\,E_h\), \(a=0.8\) bohr, \(T=148.4\) K: \(\alpha=0.002952/0.005787=0.510\), above the bound \(\sqrt{1-0.8803^2}=0.47\). \(\Gamma\) is 7730, 3944 and 4314, so \(k_{\rm h}/k_{\rm exact}=0.914/0.510=1.79\). An upper bound cannot prove overestimation, and no RPMD trajectories were run, so this result holds at the harmonic level. The slope is \(-1.74\), but the computed quadratic coefficient in \(r-1\) is about 11, equal in effect to the linear term at \(r-1\approx0.16\); the linear law is unusable at \(r=2\). At \(r=8\) and 12, \(\eta_0/\omega_b=0.953\) and 0.952.

Weakly asymmetric, \(A=-0.004\), \(B=0.01\,E_h\), \(a=0.6\) bohr: the slope is \(+0.767\), \(\alpha=1.19\) at \(r=1.3\), 1 at \(r=3.37\) (81 K) and 0.605 at \(r=6\). A symmetric two-dimensional model with a coupled oscillator gives \(c_1=0\) and \(\alpha\approx1.8\) at \(r=2\). The numerical check below asserts, among its tests, that \(\alpha k_{\rm h}\) from the bead formula matches the action formula within 0.3% for both \(r=2\) barriers.

### Practice

The sign of the error of \(k_{\rm h}\) against \(k_{\rm inst}\) should be read from \(\alpha\), not from the label symmetric or asymmetric. One instanton optimisation and Hessian at the working temperature supply the index, \(\eta_0\) and \(c_1\). If the index is not one, neither the bound nor \(k_{\rm h}\) as derived applies. Multiplying an RPMD rate by \(\alpha\) corrects the unstable-mode factor at harmonic order; a TST rate on another surface must also be divided by \(f_n\), which exists only where its bracket is positive; otherwise harmonic TST on that surface is undefined. The remaining error is of other origin and changes with temperature. At \(r=2\) the instanton is 19% and 9% below the exact rate in the two examples. Near crossover the stationary energy approaches \(V^\ddagger\), the Gaussian energy integral extends above the barrier top, and the instanton is high: for the symmetric barrier \(k_{\rm inst}/k_{\rm exact}=1.41\) at \(r=1.1\), so \(\alpha=1.10\) goes with \(k_{\rm h}/k_{\rm exact}=1.28\). An \(\alpha\) slightly above 1 therefore does not fix the sign against exact theory: in this model \(k_{\rm h}\) crosses \(k_{\rm exact}\) at \(r=1.18\). For \(\alpha<1\) near crossover the two errors point the same way; the strongly asymmetric barrier has \(k_{\rm inst}/k_{\rm exact}=1.55\), \(\alpha=0.88\) and \(k_{\rm h}/k_{\rm exact}\approx1.75\) at \(r=1.1\). Agreement of \(k_{\rm h}\) with \(k_{\rm inst}\) at one temperature can also reflect a crossing of \(\alpha=1\), as in the weakly asymmetric model, so \(\alpha\) should be followed across the temperature range.

## Calculated quantities

```
poly c3=0 c4=1: slope num 1.0001 formula 1.0000 index 1
poly c3=1 c4=0: slope num -2.1988 formula -2.2000 index 1
poly c3=1 c4=2: slope num -0.4549 formula -0.4545 index 1
poly c3=1 c4=6: slope num 0.3034 formula 0.3043 index 1
poly c3=0 c4=-1: slope num 0.9999 formula 1.0000 index 2
double well: r 1.111 alpha 1.1260
double well: r 2.700 alpha 15.2013
gaussian: r 1.519 alpha 1.5229
gaussian: r 5.356 alpha 4.9485
cubic deep: r 3.943 eta0^2/wb^2 1.2500 alpha 0.2268
sym Eckart r 25: alpha 7.7368 asymptote 7.8540
sym Eckart r 100: alpha 15.6498 asymptote 15.7080
mass 1836.15 m_e; threshold |A|/B 0.8729
sym: A 0.0 Eh, B 0.01 Eh, a 0.6 bohr, t* 0.0000, Vtop 0.010000 Eh
sym: wb 0.005501 Eh, Tc 276.4 K
sym: slope num 1.0000 formula 1.0000, quadratic coefficient q -0.2
asym: A -0.05 Eh, B 0.03 Eh, a 0.8 bohr, t* -0.4167, Vtop 0.010208 Eh
asym: wb 0.005905 Eh, Tc 296.8 K
asym: slope num -1.7395 formula -1.7397, quadratic coefficient q 10.6
weak: A -0.004 Eh, B 0.01 Eh, a 0.6 bohr, t* -0.1000, Vtop 0.008100 Eh
weak: wb 0.005446 Eh, Tc 273.7 K
weak: slope num 0.7670 formula 0.7670, quadratic coefficient q -0.3
sym r=2: beta 2284.55 1/Eh, T 138.2 K, E 0.002500 Eh, S 11.4227, S'' 4.5691e+05 1/Eh^2
sym r=2: turning points -0.7902 0.7902 bohr, w 0.002750 Eh, eta0 0.001527 Eh
sym r=2: alpha 1.8013, c1 0.0000, bound 1.0000
sym r=2: kQ hRPTST 1.1862e-11, instanton 2.1367e-11, exact 2.6434e-11 (1/a.u. time)
sym r=2: Gamma hRPTST 1421.7, instanton 2560.9, exact 3168.2
sym r=2: hRPTST/exact 0.4487, instanton/exact 0.8083
asym r=2: beta 2128.11 1/Eh, T 148.4 K, E 0.001803 Eh, S 11.6282, S'' 5.0066e+05 1/Eh^2
asym r=2: turning points -1.4338 0.0905 bohr, w 0.002952 Eh, eta0 0.005787 Eh
asym r=2: alpha 0.5102, c1 0.8803, bound 0.4745
asym r=2: kQ hRPTST 2.1241e-10, instanton 1.0837e-10, exact 1.1854e-10 (1/a.u. time)
asym r=2: Gamma hRPTST 7729.7, instanton 3943.6, exact 4313.5
asym r=2: hRPTST/exact 1.7920, instanton/exact 0.9142
sym centroid: plane factor 1.0731, harmonic Gamma 1525.5
sym centroid anharmonic Gamma: N=64 1805.6, N=128 1798.2, extrapolated 1795.8
sym upper bound on RPMD/exact 0.5668
asym r 8: eta0/wb 0.9528, alpha 0.1312, c1 0.9917
asym r 12: eta0/wb 0.9520, alpha 0.0875, c1 0.9963
weak: alpha(1.3) 1.1901, alpha(6) 0.6050, alpha=1 at r 3.367, T 81.3 K
2D symmetric: Om 0.01 Eh, c 0.2 bohr, N 96, alpha 1.777, c1 0.0000
```
